# Refraction and False Strain in the Symmetric Silicon 004 Reflection: test program

```python
"""
Result under test: in a symmetric Bragg reflection, neglecting refraction gives
a false out-of-plane strain  d_app/d - 1 = -delta/sin(theta)^2  (first order).
  delta, beta : refractive index n = 1 - delta + i*beta
  theta       : glancing angle outside the crystal;  d : true plane spacing
  d_app       : wavelength/(2 sin(theta)), with the vacuum wavelength
  s0          : wavelength/(2 d), sine of the Bragg angle without refraction
  chi         : electric susceptibility, n^2 = 1 + chi
Example: silicon 004, Cu K-alpha1. Independent road: numerical solution of the
wave equation in a periodic crystal, s polarization. Lengths are in nm there.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from pyscf import gto, scf, dft

# ---------- inputs ----------
a_nm = const.value("lattice parameter of silicon") * 1e9
wavelength_nm = 1537.400 * const.value("Copper x unit") * 1e9
r_e = const.value("classical electron radius")
Z = 14
f_prime, f_second = 0.25, 0.33       # rough dispersion corrections
edge_keV = 1.84                      # rough K-edge energy
vibration_nm = 0.0076                # rough rms vibration along one axis
C11, C12 = 166.0, 64.0               # rough elastic constants, GPa
expansion_per_K = 2.6e-6             # rough linear thermal expansion
doublet_nm = 0.00038                 # rough K-alpha2 minus K-alpha1

# ---------- refractive index ----------
d_nm = a_nm / 4
s0 = wavelength_nm / (2 * d_nm)
theta0 = np.arcsin(s0)
atom_density = 8 / (a_nm * 1e-9)**3
wavelength_m = wavelength_nm * 1e-9
delta_free = r_e * wavelength_m**2 * atom_density * Z / (2 * np.pi)
delta = delta_free * (Z + f_prime) / Z
beta = delta_free * f_second / Z
omega = 2 * np.pi * const.c / wavelength_m
plasma_sq = atom_density * Z * const.e**2 / (const.epsilon_0 * const.m_e)
assert abs(plasma_sq / (2 * omega**2) / delta_free - 1) < 1e-6

# One-shell dispersion integral, oscillator density proportional to 1/y^3
photon_keV = const.h * const.c / wavelength_m / const.e / 1000
x_edge = photon_keV / edge_keV
near = quad(lambda y: -2 / (y * (x_edge + y)), 1, 2 * x_edge,
            weight="cauchy", wvar=x_edge)[0]
far = quad(lambda y: 2 / (y * (x_edge**2 - y**2)), 2 * x_edge, np.inf)[0]
shell_term = np.log(x_edge**2 - 1) / x_edge**2
assert abs((near + far) / shell_term - 1) < 1e-6
assert shell_term < f_prime < 2 * shell_term   # oscillator strength 1 to 2

# ---------- derived strain and angle ----------
false_strain = -delta / s0**2
closed_strain = 1 / np.sqrt(1 + (2 * delta - delta**2) / s0**2) - 1
angle_shift = 2 * delta / np.sin(2 * theta0)

# Ray tracing: Bragg's law inside, then Snell's law at the surface
index = 1 - delta
theta_in = np.arcsin(s0 / index)
theta_out = np.arccos(index * np.cos(theta_in))
ray_strain = s0 / np.sin(theta_out) - 1
wave_share = np.sin(theta_in) / s0 - 1
bend_share = np.sin(theta_out) / np.sin(theta_in) - 1
assert abs(ray_strain / false_strain - 1) < 2e-4
assert abs(ray_strain - closed_strain) < 1e-13
assert abs(wave_share / delta - 1) < 1e-4
assert abs(bend_share / (delta / np.tan(theta0)**2) - 1) < 2e-4
assert abs((theta_out - theta0) / angle_shift - 1) < 2e-4
assert abs(abs(false_strain) - 2.4e-5) < 0.05e-5

# ---------- scattering strength of the 004 planes ----------
G = 2 * np.pi / d_nm
fcc = np.array([[0, 0, 0], [0, .5, .5], [.5, 0, .5], [.5, .5, 0]])
atoms = np.vstack([fcc, fcc + 0.25])
assert abs(abs(np.exp(2j * np.pi * 4 * atoms[:, 2]).sum()) - 8) < 1e-10
mol = gto.M(atom="Si 0 0 0", basis="cc-pvtz", spin=2, verbose=0)
mf = scf.UHF(mol)
mf.kernel()
assert mf.converged
grid = dft.gen_grid.Grids(mol)
grid.build()
density_matrix = np.asarray(mf.make_rdm1())
density_matrix = density_matrix[0] + density_matrix[1]
ao = dft.numint.eval_ao(mol, grid.coords)
rho = dft.numint.eval_rho(mol, ao, density_matrix)
assert abs(np.dot(grid.weights, rho) - Z) < 1e-3
bohr_nm = const.value("Bohr radius") * 1e9
radius_nm = np.linalg.norm(grid.coords, axis=1) * bohr_nm
f_004 = np.dot(grid.weights, rho * np.sinc(G * radius_nm / np.pi))
thermal = np.exp(-0.5 * (G * vibration_nm)**2)
ratio = thermal * (f_004 + f_prime) / (Z + f_prime)

# ---------- wave equation in the periodic crystal ----------
k = 2 * np.pi / wavelength_nm


def period_matrix(offset, absorption=1.0, keep_mean=True, slices=64):
    """Carry (field, slope) over one plane spacing; offset = sin/s0 - 1."""
    kz = k * s0 * (1 + offset)
    h = d_nm / slices
    total = np.tile(np.eye(2, dtype=complex), (len(offset), 1, 1))
    for z in (np.arange(slices) + 0.5) * h:
        wave = sum(2 * ratio**(m * m) * np.cos(m * G * z)
                   for m in range(1, 5))
        real = -2 * delta * (wave + (1.0 if keep_mean else 0.0))
        imag = 2 * beta * absorption * (1 + 2 * thermal * np.cos(G * z))
        q = np.sqrt(kz**2 + k**2 * (real + 1j * imag))
        layer = np.empty_like(total)
        layer[:, 0, 0] = layer[:, 1, 1] = np.cos(q * h)
        layer[:, 0, 1] = np.sin(q * h) / q
        layer[:, 1, 0] = -q * np.sin(q * h)
        total = layer @ total
    return kz, total


def thick_reflectivity(offset, **options):
    """Semi-infinite crystal: keep the Bloch wave that decays inward."""
    kz, M = period_matrix(offset, **options)
    A, B, C, D = M[:, 0, 0], M[:, 0, 1], M[:, 1, 0], M[:, 1, 1]
    half_difference, mean = (A - D) / 2, (A + D) / 2
    root = np.sqrt(half_difference**2 + B * C)
    root = np.where(abs(mean + root) < abs(mean - root), root, -root)
    slope = (root - half_difference) / B
    return abs((1j * kz - slope) / (1j * kz + slope))**2


def film_reflectivity(offset, planes):
    """Free-standing film with vacuum on both sides."""
    kz, M = period_matrix(offset)
    P = np.linalg.matrix_power(M, planes)
    slope = ((-P[:, 1, 0] + 1j * kz * P[:, 0, 0])
             / (P[:, 1, 1] - 1j * kz * P[:, 0, 1]))
    return abs((1j * kz - slope) / (1j * kz + slope))**2


def half_maximum(offset, R):
    """Midpoint and full width at half maximum, by linear interpolation."""
    level = R.max() / 2
    above = np.where(R > level)[0]
    i, j = above[0], above[-1]
    assert i > 0 and j < len(R) - 1
    step = offset[1] - offset[0]
    left = offset[i - 1] + step * (level - R[i - 1]) / (R[i] - R[i - 1])
    right = offset[j] + step * (R[j] - level) / (R[j] - R[j + 1])
    return (left + right) / 2, right - left


offset = np.linspace(-5e-5, 1e-4, 3001)
R_clear = thick_reflectivity(offset, absorption=1e-3)
mid_clear, width_clear = half_maximum(offset, R_clear)
wave_strain = 1 / (1 + mid_clear) - 1
assert abs(wave_strain / false_strain - 1) < 0.005

# Lossless curve: half maximum lies at 3/(2 sqrt 2) plateau half-widths
plateau_half = ratio * delta / s0**2
assert abs(width_clear / (2 * plateau_half * 3 / np.sqrt(8)) - 1) < 0.01

# Without the mean real susceptibility the shift must vanish, the width stay
R_no_mean = thick_reflectivity(offset, absorption=1e-3, keep_mean=False)
mid_no_mean, width_no_mean = half_maximum(offset, R_no_mean)
no_mean_strain = 1 / (1 + mid_no_mean) - 1
assert abs(no_mean_strain) < 0.005 * abs(false_strain)
assert abs(width_no_mean / width_clear - 1) < 0.01

# Full absorption: midpoint barely moves, maximum leans to low angle
R_real = thick_reflectivity(offset)
mid_real, width_real = half_maximum(offset, R_real)
real_strain = 1 / (1 + mid_real) - 1
top_offset = offset[np.argmax(R_real)]
top_strain = 1 / (1 + top_offset) - 1
assert abs(real_strain / false_strain - 1) < 0.05
assert top_offset < mid_real

# Free-standing thin film: midpoint shift close to the thick-crystal value
planes = 5000
film_offset = np.linspace(-3e-4, 3e-4, 2001)
R_film = film_reflectivity(film_offset, planes)
mid_film, width_film = half_maximum(film_offset, R_film)
film_strain = 1 / (1 + mid_film) - 1
assert abs(film_strain / false_strain - 1) < 0.03
assert abs(film_strain - wave_strain) < 0.03 * abs(false_strain)

# ---------- false stress of a (001) layer ----------
stress_MPa = (-false_strain * (C11 - C12) * (C11 + 2 * C12)
              / (2 * C12) * 1000)
stiffness = np.full((3, 3), C12) + np.eye(3) * (C11 - C12)
unit_response = np.linalg.solve(stiffness, np.array([1.0, 1.0, 0.0]))
assert abs(false_strain / unit_response[2] * 1000 / stress_MPa - 1) < 1e-10

# ---------- sizes of other effects ----------
free_strain = -delta_free / s0**2
second_order = closed_strain - false_strain
doublet_strain = (wavelength_nm + doublet_nm / 3) / wavelength_nm - 1
equivalent_K = abs(false_strain) / expansion_per_K
assert doublet_strain > 10 * abs(false_strain)

print(f"Lattice parameter: {a_nm:.7f} nm")
print(f"004 plane spacing: {d_nm:.7f} nm")
print(f"Cu K-alpha1 wavelength: {wavelength_nm:.7f} nm")
print(f"Photon energy: {photon_keV:.3f} keV")
print(f"Atom density: {atom_density * 1e-27:.3f} nm^-3")
print(f"Rough f', f'' inputs: {f_prime:.2f}, {f_second:.2f} electrons")
print(f"Rough K-edge energy input: {edge_keV:.2f} keV")
print(f"One-shell f' for strength 1: {shell_term:.3f} electrons")
print(f"One-shell f' for strength 2: {2 * shell_term:.3f} electrons")
print(f"delta, free electrons: {delta_free:.3e} (no unit)")
print(f"delta, with f': {delta:.3e} (no unit)")
print(f"beta: {beta:.2e} (no unit)")
print(f"sin(theta), no refraction: {s0:.6f} (no unit)")
print(f"sin^2(theta), no refraction: {s0**2:.6f} (no unit)")
print(f"Bragg angle, no refraction: {np.degrees(theta0):.4f} deg")
print(f"Shift of theta: {np.degrees(angle_shift):.6f} deg")
print(f"Shift of theta: {np.degrees(angle_shift) * 3600:.2f} arcsec")
print(f"False strain, formula: {false_strain:.3e} (no unit)")
print(f"False strain, ray tracing: {ray_strain:.3e} (no unit)")
print(f"Wavelength share of sine rise: {wave_share:.3e} (no unit)")
print(f"Bending share of sine rise: {bend_share:.3e} (no unit)")
print(f"False lattice change: {a_nm * false_strain:.3e} nm")
print(f"Rough C11, C12 inputs: {C11:.0f}, {C12:.0f} GPa")
print(f"False biaxial stress: {stress_MPa:.2f} MPa")
print(f"Hartree-Fock f at 004: {f_004:.3f} electrons")
print(f"Rough rms vibration input: {vibration_nm:.4f} nm")
print(f"Thermal amplitude factor: {thermal:.3f} (no unit)")
print(f"Ratio |chi_h|/|chi_0|: {ratio:.3f} (no unit)")
print(f"Plateau half-width, d(sin)/sin: {plateau_half:.3e} (no unit)")
print(f"Wave solution, midpoint strain: {wave_strain:.3e} (no unit)")
print(f"Same, mean chi removed: {no_mean_strain:.1e} (no unit)")
print(f"Same, full absorption: {real_strain:.3e} (no unit)")
print(f"Strain read at curve maximum: {top_strain:.2e} (no unit)")
print(f"Maximum reflectivity: {R_real.max():.3f} (no unit)")
print(f"Film: {planes} planes, thickness {planes * d_nm:.1f} nm")
print(f"Film midpoint strain: {film_strain:.3e} (no unit)")
print(f"Film peak width, d(sin)/sin: {width_film:.2e} (no unit)")
print(f"False strain if f' = 0: {free_strain:.3e} (no unit)")
print(f"Second-order strain term, uniform medium: {second_order:.1e} (no unit)")
print(f"Rough expansion, strain per 1 K: {expansion_per_K:.1e} K^-1")
print(f"Temperature error of equal size: {equivalent_K:.1f} K")
print(f"Rough doublet spacing input: {doublet_nm:.5f} nm")
print(f"Strain from doublet-mean error: {doublet_strain:.1e} (no unit)")
print("checks complete")
```

Printed output:

```
Lattice parameter: 0.5431021 nm
004 plane spacing: 0.1357755 nm
Cu K-alpha1 wavelength: 0.1540593 nm
Photon energy: 8.048 keV
Atom density: 49.940 nm^-3
Rough f', f'' inputs: 0.25, 0.33 electrons
Rough K-edge energy input: 1.84 keV
One-shell f' for strength 1: 0.151 electrons
One-shell f' for strength 2: 0.303 electrons
delta, free electrons: 7.442e-06 (no unit)
delta, with f': 7.575e-06 (no unit)
beta: 1.75e-07 (no unit)
sin(theta), no refraction: 0.567331 (no unit)
sin^2(theta), no refraction: 0.321864 (no unit)
Bragg angle, no refraction: 34.5643 deg
Shift of theta: 0.000929 deg
Shift of theta: 3.34 arcsec
False strain, formula: -2.354e-05 (no unit)
False strain, ray tracing: -2.353e-05 (no unit)
Wavelength share of sine rise: 7.575e-06 (no unit)
Bending share of sine rise: 1.596e-05 (no unit)
False lattice change: -1.278e-05 nm
Rough C11, C12 inputs: 166, 64 GPa
False biaxial stress: 5.51 MPa
Hartree-Fock f at 004: 7.508 electrons
Rough rms vibration input: 0.0076 nm
Thermal amplitude factor: 0.940 (no unit)
Ratio |chi_h|/|chi_0|: 0.512 (no unit)
Plateau half-width, d(sin)/sin: 1.204e-05 (no unit)
Wave solution, midpoint strain: -2.353e-05 (no unit)
Same, mean chi removed: 1.2e-10 (no unit)
Same, full absorption: -2.337e-05 (no unit)
Strain read at curve maximum: -1.22e-05 (no unit)
Maximum reflectivity: 0.970 (no unit)
Film: 5000 planes, thickness 678.9 nm
Film midpoint strain: -2.344e-05 (no unit)
Film peak width, d(sin)/sin: 1.79e-04 (no unit)
False strain if f' = 0: -2.312e-05 (no unit)
Second-order strain term, uniform medium: 9.2e-10 (no unit)
Rough expansion, strain per 1 K: 2.6e-06 K^-1
Temperature error of equal size: 9.1 K
Rough doublet spacing input: 0.00038 nm
Strain from doublet-mean error: 8.2e-04 (no unit)
checks complete
```
